\section*{The Piezoelectric Tensor of a Crystal with Point Group 6mm}

\section*{Setting and conventions}

A crystal with point group $6mm$ has a sixfold axis and six mirror planes containing that axis. Take axis 3 along the sixfold axis and axis 1 normal to one of the mirrors. For a small homogeneous strain $\varepsilon_{jk}=\varepsilon_{kj}$ at zero electric field, the change of polarization is
\begin{equation}
P_i=e_{ijk}\,\varepsilon_{jk},\qquad e_{ijk}=e_{ikj},
\label{def}
\end{equation}
with repeated indices summed. The symmetry in $j,k$ costs nothing, because an antisymmetric part would drop out against a symmetric strain. There are three choices of $i$ and six of the pair $jk$, hence 18 components.

The pairs are abbreviated as $11\to1$, $22\to2$, $33\to3$, $23\to4$, $13\to5$, $12\to6$, so that $e_{15}=e_{113}=e_{131}$. The matching shear strains are the engineering ones, such as $\varepsilon_5=2\varepsilon_{13}$. Letters $a,b,c,d$ stand for in-plane indices, 1 or 2, from part (b) on.

\section*{(a) What does a symmetry operation demand of the tensor?}

\textbf{Problem.} Let the orthogonal matrix $R$ represent a symmetry operation of the crystal. Find the condition on $e_{ijk}$.

\textbf{Solution.} Turn or reflect the crystal, its strain and its polarization together. The new strain and polarization are
\begin{equation}
\varepsilon'_{jk}=R_{jb}R_{kc}\,\varepsilon_{bc},\qquad P'_i=R_{ia}P_a .
\end{equation}
Since $R$ is a symmetry operation, the transformed crystal is the same crystal and obeys the same law, $P'_i=e_{ijk}\varepsilon'_{jk}$. Inserting both expressions gives
\begin{equation}
R_{ia}e_{abc}\,\varepsilon_{bc}=e_{ijk}R_{jb}R_{kc}\,\varepsilon_{bc}.
\end{equation}
This holds for every symmetric strain, and both coefficients are symmetric in $b,c$, so they are equal. Multiply them by $R_{mb}R_{nc}$, sum over $b,c$, and use $R_{jb}R_{mb}=\delta_{jm}$:
\begin{equation}
e_{imn}=R_{ia}R_{mb}R_{nc}\,e_{abc}.
\label{inv}
\end{equation}

A tensor unchanged by two operations is unchanged by their product. It is therefore enough to impose \eqref{inv} for operations that generate the group: here a $60^\circ$ turn and one vertical mirror. In some crystals of this class the turn is accompanied by a shift along the axis. A shift does not alter a homogeneous strain or a macroscopic polarization, so the point group decides.

\section*{(b) The half turn}

\textbf{Problem.} Three $60^\circ$ turns make a half turn. Which components can survive it?

\textbf{Solution.} The half turn is $R=\mathrm{diag}(-1,-1,1)$. Each index equal to 1 or 2 contributes a factor $-1$. If $n$ is the number of such indices, \eqref{inv} reads
\begin{equation}
e_{ijk}=(-1)^n e_{ijk},
\end{equation}
so every component with odd $n$ vanishes. Those with $n=0$ or $n=2$ remain:
\begin{equation}
e_{333},\qquad S_{ab}=e_{3ab},\qquad T_{ab}=e_{a3b}.
\end{equation}
In the abbreviated notation the two blocks are
\begin{equation}
S=\begin{pmatrix}e_{31}&e_{36}\\ e_{36}&e_{32}\end{pmatrix},\qquad
T=\begin{pmatrix}e_{15}&e_{14}\\ e_{25}&e_{24}\end{pmatrix}.
\end{equation}
$S$ is symmetric because its indices are the strain pair. $T$ need not be, since its first index belongs to the polarization and its second to the strain. The count is $1+3+4=8$.

\section*{(c) The sixfold turn}

\textbf{Problem.} Impose the $60^\circ$ turn on these eight components.

\textbf{Solution.} The turn leaves index 3 alone and acts in the plane as
\begin{equation}
r=cI+sJ,\quad J=\begin{pmatrix}0&-1\\1&0\end{pmatrix},\quad c=\tfrac12,\quad s=\tfrac{\sqrt3}{2}.
\end{equation}
It puts no condition on $e_{333}$. Each block has two in-plane indices, so \eqref{inv} becomes $M=rMr^{T}$ for $M=S$ and for $M=T$. Multiplying from the right by $r$ and using $r^{T}r=I$ gives $Mr=rM$. The part $cI$ commutes with everything, which leaves $s(MJ-JM)=0$. Since $s\neq0$, $MJ=JM$, or explicitly
\begin{equation}
\begin{pmatrix}M_{12}&-M_{11}\\ M_{22}&-M_{21}\end{pmatrix}
=\begin{pmatrix}-M_{21}&-M_{22}\\ M_{11}&M_{12}\end{pmatrix}.
\end{equation}
Hence
\begin{equation}
M_{11}=M_{22},\qquad M_{12}=-M_{21}.
\label{block}
\end{equation}

For $S$ we also have $M_{12}=M_{21}$, so the off-diagonal entry equals its own negative and vanishes. The results are
\begin{equation}
e_{32}=e_{31},\quad e_{36}=0,\quad e_{24}=e_{15},\quad e_{25}=-e_{14}.
\end{equation}
A sixfold axis without mirrors thus leaves four constants: $e_{31}$, $e_{33}$, $e_{15}$ and $e_{14}$. The last describes a polarization at right angles to the one from $e_{15}$: a shear $\varepsilon_{23}$ polarizes the crystal along axis 1.

\section*{(d) The vertical mirrors}

\textbf{Problem.} Impose the mirror that reverses axis 1, and write the final matrix. Do the other mirrors add anything?

\textbf{Solution.} Now $R=\mathrm{diag}(-1,1,1)$, and a component is multiplied by $-1$ for each index equal to 1. The component $e_{14}=e_{132}$ has one such index, so $e_{14}=-e_{14}=0$, and with it $e_{25}=0$. The remaining components $e_{311}$, $e_{322}$, $e_{333}$, $e_{131}$ and $e_{232}$ have two or none, and are untouched. Therefore
\begin{equation}
e=\begin{pmatrix}
0&0&0&0&e_{15}&0\\
0&0&0&e_{15}&0&0\\
e_{31}&e_{31}&e_{33}&0&0&0
\end{pmatrix}.
\label{matrix}
\end{equation}
Five entries are nonzero, and they contain three constants. To say that only $e_{31}$, $e_{33}$ and $e_{15}$ remain independent does not mean that $e_{32}$ and $e_{24}$ vanish; they are fixed by the others.

The other five mirrors are products of this one with turns by multiples of $60^\circ$. By the remark on products in (a) they give no new condition.

\section*{(e) Are the three constants really free?}

\textbf{Problem.} Show that no further relation is hidden in the group, and confirm the number by a separate count.

\textbf{Solution.} Let $\mathbf n$ be the unit vector along axis 3 and $\delta^{\perp}_{ij}=\delta_{ij}-n_in_j$ the unit tensor of the plane. The matrix \eqref{matrix} is the same as
\begin{equation}
e_{ijk}=e_{33}n_in_jn_k+e_{31}n_i\delta^{\perp}_{jk}
+e_{15}\left(\delta^{\perp}_{ij}n_k+\delta^{\perp}_{ik}n_j\right).
\label{inform}
\end{equation}
For example, $i=1$, $j=3$, $k=1$ gives $e_{15}(0+1)$. Every operation of $6mm$ keeps $\mathbf n$ fixed, and being orthogonal it also keeps $\delta^{\perp}$ fixed. Each term of \eqref{inform} is then unchanged for any value of its coefficient. The three terms fill different entries, so none is a combination of the others. Symmetry fixes neither their magnitudes nor their signs.

The argument applies equally to a turn through any angle about axis 3. The linear piezoelectric response therefore has no preferred direction in the plane, although the atomic arrangement has.

For the separate count, average the action of all group operations on the 18-dimensional space of tensors. This average is a projector onto the invariant tensors, and the trace of a projector is the dimension of the space it projects onto. Let $\chi(g)$ be the trace of the $3\times3$ matrix of $g$, with eigenvalues $\lambda_i$. On symmetric pairs the trace is
\begin{equation}
\sum_{i\le j}\lambda_i\lambda_j=\tfrac12\left[\chi(g)^2+\chi(g^2)\right],
\end{equation}
and the polarization index supplies another factor $\chi(g)$. A turn by $\theta$ has $\chi=1+2\cos\theta$; a mirror has $\chi=1$ and $g^2=1$. The contributions are:
\begin{itemize}
\item identity: $3(9+3)/2=18$;
\item two turns by $\pm60^\circ$: $2\times2(4+0)/2=8$;
\item two turns by $\pm120^\circ$: $0$, because $\chi=0$;
\item half turn: $(-1)(1+3)/2=-2$;
\item six mirrors: $6\times1(1+3)/2=12$.
\end{itemize}
The sum is 36, and $36/12=3$. Without the mirrors it is $24/6=4$, in agreement with (c).

\section*{(f) Which symmetry removes what?}

\textbf{Problem.} Compare with a threefold axis with vertical mirrors ($3m$), and with $6mm$ plus a horizontal mirror. Does the pattern appear in a mechanical model?

\textbf{Solution.} The group $3m$ contains no half turn, so step (b) is lost. Take three in-plane unit vectors $\mathbf u^{(p)}$ at $120^\circ$ to each other, the first along axis 1. The tensor $\sum_p u^{(p)}_iu^{(p)}_ju^{(p)}_k$ is unchanged by turns that permute the vectors and by vertical mirrors through them. It does not vanish, since its 111 component is $1+2(-\tfrac12)^3=\tfrac34$. A half turn reverses it. It is a fourth constant, allowed in $3m$ and forbidden in $6mm$. Here axis 1 lies in a mirror; if axis 1 is instead taken normal to a mirror, as in the conventions above, then $e_{11}=0$ and the fourth constant is $e_{22}$. The character count for $3m$ is $(18+0+3\times2)/6=4$, so there is no fifth.

A horizontal mirror $\mathrm{diag}(1,1,-1)$ reverses every component with an odd number of indices 3. All entries of \eqref{matrix} are of this kind, so nothing is left. The effect in $6mm$ depends on the two ends of the axis being different.

For a mechanical model, place a movable ion of unit charge at the origin. Join it by equal, unstretched springs to six sites on a ring of unit radius at height $-0.4$ and to one site at height $1.1$ on the axis. The sites share the opposite charge equally. Strain moves the sites, the ion relaxes to zero force, and the dipole change per unit strain is the response. In units of ion charge times ring radius, the 31, 33 and 15 entries are $-0.5660$, $0.6065$ and $-0.3071$. The whole matrix departs from the form \eqref{matrix} by less than $10^{-6}$.

With three ring sites, one of them at angle zero from axis 1, an entry 11 of $0.500$ appears. This value can be found by hand. With ring angles $\theta_p$ and bond length $L$, a strain $\varepsilon_{11}$ stretches spring $p$ by $\varepsilon_{11}\cos^2\theta_p/L$. Its pull along axis 1 is this times $\cos\theta_p/L$, while the restoring stiffness is $\sum_p\cos^2\theta_p/L^2$. The ratio is
\begin{equation}
\frac{\sum_p\cos^3\theta_p}{\sum_p\cos^2\theta_p}=\frac{3/4}{3/2}=\frac12 .
\end{equation}
If instead the ring spring at angle zero from axis 1 in the sixfold cluster is made twice as stiff, the sixfold symmetry is gone and the forbidden entry 11 becomes $0.183$. The value depends on which spring is chosen.

\section*{(g) A strained film grown along the axis}

\textbf{Problem.} Write out the polarization for a general strain. Then find it for a film whose substrate imposes $\varepsilon_{11}=\varepsilon_{22}=\varepsilon$ and $\varepsilon_{12}=0$, and whose top face is free.

\textbf{Solution.} In \eqref{def} each shear occurs twice, as $13$ and $31$ for instance. Hence
\begin{align}
P_1&=2e_{15}\varepsilon_{13},\qquad P_2=2e_{15}\varepsilon_{23},\\
P_3&=e_{31}(\varepsilon_{11}+\varepsilon_{22})+e_{33}\varepsilon_{33}.
\end{align}
An in-plane shear, or a stretch along axis 1 with an equal compression along axis 2, produces no polarization at this order.

The strain along the axis follows from elasticity, $\sigma_{ij}=C_{ijkl}\varepsilon_{kl}$ at zero field, with $\sigma_{33}=\sigma_{13}=\sigma_{23}=0$. The half turn removes stiffness components with an odd number of in-plane indices, namely $C_{33a3}$ and $C_{a3bc}$. The blocks $C_{33ab}$ and $C_{a3b3}$ are symmetric and invariant under $r$, so by \eqref{block} they are multiples of $I$, namely $C_{13}I$ and $C_{44}I$. The stress conditions become
\begin{align}
0&=\sigma_{a3}=2C_{44}\varepsilon_{a3},\\
0&=\sigma_{33}=2C_{13}\varepsilon+C_{33}\varepsilon_{33}.
\end{align}
A stable crystal has $C_{44}>0$, so the shears vanish, and
\begin{equation}
\varepsilon_{33}=-\frac{2C_{13}}{C_{33}}\varepsilon,\qquad
P_3=2\varepsilon\left(e_{31}-e_{33}\frac{C_{13}}{C_{33}}\right).
\label{film}
\end{equation}
If $C_{13}\to0$, or if the thickness is clamped, only the term $2\varepsilon e_{31}$ is left. If $e_{31}/e_{33}=C_{13}/C_{33}$ the two terms cancel. For $e_{31}<0<e_{33}$ and $C_{13}>0$ they add.

\section*{(h) Numbers for a transistor barrier}

\textbf{Problem.} A 20 nm barrier is grown along $+3$ with $\varepsilon=0.60\,\%$. Take $e_{31}=-0.50$, $e_{33}=1.00$, $e_{15}=-0.30$ C/m$^2$, $C_{13}=100$ GPa, $C_{33}=400$ GPa and relative permittivity 10. Find the polarization, the equivalent sheet density and the unscreened field.

\textbf{Solution.} The layer thins by
\begin{equation}
\varepsilon_{33}=-2\times\tfrac{100}{400}\times0.60\,\%=-0.30\,\%.
\end{equation}
The two parts of the polarization are $2(-0.50)(0.0060)=-0.0060$ C/m$^2$ and $1.00\times(-0.0030)=-0.0030$ C/m$^2$. Their sum is
\begin{equation}
P_3=-0.0090\ \mathrm{C/m^2}=-0.90\ \mu\mathrm{C/cm^2}.
\end{equation}
One third of it comes from the thinning. Divided by the elementary charge, the magnitude corresponds to $5.6\times10^{12}$ cm$^{-2}$. The bound charge is positive at the lower face, where it attracts electrons, and negative at the upper one.

With no free charge and zero displacement, $0=P_3+\kappa E_3$, where $\kappa$ is the permittivity at fixed strain. This gives $E_3=-P_3/\kappa=1.02$ MV/cm, pointing from the positive lower face to the negative upper one.

If an external traction adds a tensor shear $\varepsilon_{13}=0.10\,\%$, then $P_1=2(-0.30)(0.0010)$ C/m$^2=-0.060$ $\mu$C/cm$^2$, and $P_3$ is unchanged. In engineering shear the same strain is $0.20\,\%$, and the factor 2 is then already included.

\section*{(i) How far do the neglected effects move these numbers?}

\textbf{Problem.} Estimate the main omissions and compare the model with real barriers.

\textbf{Solution.} The constants are round values in the regime of wurtzite nitride barriers, such as AlGaN on GaN; they do not describe a particular alloy. The largest omission is the difference in spontaneous polarization between barrier and substrate. A rough value is 1.5 $\mu$C/cm$^2$, or about 1.7 times the piezoelectric part. If the signs agree, as assumed here, the total is $0.90+1.50=2.40$ $\mu$C/cm$^2$, which raises the sheet density to $5.6\times10^{12}\times2.40/0.90=1.5\times10^{13}$ cm$^{-2}$. This is bound charge; the electron density also depends on the surface and the gate.

Two smaller corrections act on the polarization itself. A second-order coefficient of 10 C/m$^2$ gives $10\times(0.0060)^2$ C/m$^2=0.036$ $\mu$C/cm$^2$, or 4\,\%. Equal in-plane strain preserves $6mm$, so this term too lies along the axis. Heating by 150 K with a pyroelectric coefficient of 5 $\mu$C/(m$^2$\,K) gives 0.075 $\mu$C/cm$^2$, or 8\,\%. At the interface the substrate's own change must be subtracted. A further term of similar size depends on how the constants are defined. If they are the proper ones, defined by the current that flows, a standing polarization $P_0$ is also diluted by the growth of the area and changes by $-2\varepsilon P_0$. For $|P_0|=3$ $\mu$C/cm$^2$ this is 0.036 $\mu$C/cm$^2$, or 4\,\%.

The field also acts back on the thickness. Stress and polarization derive from one energy function $G$, with $\sigma=\partial G/\partial\varepsilon$ and $P=-\partial G/\partial E$, so $\partial\sigma_{33}/\partial E_3=-e_{33}$. The free-face condition becomes $2C_{13}\varepsilon+C_{33}\varepsilon_{33}-e_{33}E_3=0$. Solving for $\varepsilon_{33}$ and inserting it in $2e_{31}\varepsilon+e_{33}\varepsilon_{33}+\kappa E_3=0$ gives
\begin{equation}
E_3=-\frac{P_3}{\kappa+e_{33}^2/C_{33}},
\end{equation}
with $P_3$ from \eqref{film}. The field is lowered by about 3\,\%.

With the spontaneous part included and the 3\,\% back-action left out, the unscreened field would be 2.7 MV/cm, about half of a rough breakdown field of 5 MV/cm. The drop over 20 nm would be 5.4 V, more than a gap of 4 eV allows: the valence band edge at one face would lie above the conduction band edge at the other. Charge must then move and screen the field, so 2.7 MV/cm is not the field of the barrier at zero bias. In a real barrier the drop at zero bias is set by the surface or gate barrier height and lies well below the gap. A negative gate bias that empties the channel removes this screening, and at pinch-off the field returns to the unscreened value.

Tunnelling at this field $F$ can be estimated for a triangular barrier of height $\phi=1.0$ eV and mass $m=0.2\,m_{\mathrm e}$. The path is $\phi/(qF)=3.7$ nm, and the exponent is
\begin{equation}
\frac{2}{\hbar}\int_0^{\phi/qF}\!\!\sqrt{2m(\phi-qFx)}\,dx
=\frac{4\sqrt{2m}\,\phi^{3/2}}{3\hbar qF}\approx11 .
\end{equation}
The transmission factor is about $10^{-5}$. Where screening acts it reduces this further: the exponent grows as $1/F$ while the path stays shorter than the 20 nm barrier, that is for $F>0.5$ MV/cm, and levels off at lower fields.

None of these estimates alters the form \eqref{matrix}. That form fails when the symmetry of the reference crystal fails, for example under unequal in-plane strains large enough for second-order terms to matter. In a random alloy it holds for the average over many cells. For a film grown along another direction the tensor keeps its three constants but must be rotated to the film axes. The numerical output below lists the values used here.

\section*{Computed results}
\begin{verbatim}
Free piezoelectric constants (count) and group order:
  no symmetry: 18 constants, 1 operations
  half turn only: 8 constants, 2 operations
  sixfold axis only: 4 constants, 6 operations
  6mm: 3 constants, 12 operations
  3m: 4 constants, 6 operations
  6mm plus horizontal mirror: 0 constants, 24 operations
Spring cluster, dipole per strain (ion charge x ring radius):
  sixfold ring: 31 -0.5660, 33 0.6065, 15 -0.3071
  sixfold ring, largest forbidden entry below 1e-6: True
  threefold ring: extra constant 11 = 0.5000
  sixfold ring, one spring doubled: 11 = 0.1830
Example inputs (round, rough nitride-barrier regime):
  e31 -0.50, e33 1.00, e15 -0.30 C/m2
  C13 100 GPa, C33 400 GPa
  in-plane strain 0.60 %
  added tensor shear strain 13: 0.10 %
  relative permittivity 10
  barrier thickness 20 nm
Example results:
  strain along axis -0.300 %
  P3 part from e31: -0.600 uC/cm2
  P3 part from e33: -0.300 uC/cm2
  P3 total -0.900 uC/cm2 = -0.00900 C/m2
  equivalent sheet density 5.617e+12 cm^-2
  unscreened piezoelectric field 1.016 MV/cm
  P1 from added shear -0.060 uC/cm2
Neglected effects (rough inputs), share of |P3| where given:
  spontaneous mismatch: 1.500 uC/cm2, 166.7 %
  second-order piezoelectricity: 0.036 uC/cm2, 4.0 %
  pyroelectric change: 0.075 uC/cm2, 8.3 %
  second-order coefficient used 10 C/m2
  pyroelectric input 5 uC/(m2 K), heating 150 K
  field lowered by strain back-action: 2.75 %
  unscreened field with spontaneous part 2.711 MV/cm
  rough breakdown field 5.0 MV/cm, fraction reached 0.54
  unscreened drop over barrier 5.42 V, rough gap 4.0 eV
  tunnel barrier 1.0 eV, mass 0.2 m_e, path 3.69 nm
  tunnelling exponent 11.27, factor 1.3e-05
\end{verbatim}
